# Saturation hump in a p-type base: what low injection hides

In an n⁺p junction whose traps capture electrons much more readily than holes, the recombination rate at the p-side depletion edge levels off above a voltage $V_s$. The usual derivation sets the hole density at that edge equal to the doping. This page drops that assumption. The plateau height then changes little, but the local ideality factor on the plateau changes from unbounded to finite.

## Model and conventions

- Forward voltage $V$ is positive, and $V_T=k_BT/q$.
- The base has uniform, fully ionised acceptor density $N_A$. The n side is doped more heavily.
- Both quasi-Fermi levels are flat across the depletion region, carriers obey Boltzmann statistics, and $V\gg V_T$. Hence $np=n_i^2e^{V/V_T}$ up to and including the p-side edge, and the $-n_i^2$ in the numerator of the rate is dropped.
- One trap level recombines carriers in steady state. Its charge is small against $qN_A$, and its emission terms $n_1$, $p_1$ are dropped from the rate.
- $\tau_{n0}$ and $\tau_{p0}$ are the capture lifetimes of electrons and holes. Favoured electron capture means $\kappa=\tau_{n0}/\tau_{p0}\ll1$.

The Shockley–Read–Hall rate is then

$$U=\frac{np}{\tau_{p0}n+\tau_{n0}p}=\frac{1}{\tau_{p0}}\,\frac{np}{n+\kappa p}.$$

The local ideality factor of this rate is defined by $1/m=V_T\,d\ln U/dV$. A layer of fixed thickness $w$ with uniform $n$ and $p$ contributes a current density $qwU$, which has the same $m$.

For numbers, interstitial iron in p-type silicon is represented by a model trap with an assumed ratio $\kappa=$ 0.0025. The temperature is 300 K, the doping is $N_A=$ 10¹⁶ cm⁻³, and the intrinsic density is assumed to be $n_i=$ 10¹⁰ cm⁻³.

## Where low injection enters

At fixed $V$ the product $np$ is the same throughout the depletion region. The rate therefore peaks where $n+\kappa p$ is smallest, which is at $n=\kappa p$, or

$$p_{\rm peak}=\frac{n_i}{\sqrt\kappa}\,e^{V/2V_T}.$$

As $V$ rises, this plane moves towards the p-side edge.

**First use of the assumption.** Setting $p=N_A$ at the edge, the peak plane arrives there at

$$V_s=V_T\ln\frac{N_A^2\,\tau_{n0}}{n_i^2\,\tau_{p0}}.$$

In the model, $V_s=$ 0.559 V.

**Second use.** Define $y=n_i^2e^{V/V_T}/N_A^2$, so that $y=\kappa$ at $V_s$. With $p=N_A$, the edge has $n=yN_A$, and

$$U_0=\frac{N_A}{\tau_{p0}}\,\frac{y}{y+\kappa},\qquad m_0=1+\frac{y}{\kappa}=1+e^{(V-V_s)/V_T}.$$

At $V_s$ the rate is half its plateau value $N_A/\tau_{p0}$, and $m_0=2$. Above $V_s$, $m_0$ grows without limit.

## Dropping it

Neutrality at the edge requires $p=N_A+n$, where the small trap charge has been neglected. Write $n=uN_A$. Then $u(1+u)=y$, so

$$u=\frac{\sqrt{1+4y}-1}{2},\qquad U=\frac{N_A}{\tau_{p0}}\,\frac{y}{\kappa+(1+\kappa)u}.$$

### Correction to the rate

Treat $y$ and $\kappa$ as small quantities of the same order. Since $u=y-y^2+\dots$, the denominator becomes

$$\kappa+(1+\kappa)u=(y+\kappa)+\kappa y-y^2+\dots$$

Dividing $U$ by $U_0$ gives the first correction at fixed voltage:

$$\frac{U}{U_0}=1+\frac{y\,(y-\kappa)}{y+\kappa}+\dots$$

It is negative below $V_s$, zero at $V_s$ and positive above. On the plateau, where $\kappa\ll y\ll1$, it reduces to $+y$: the extra holes lift the rate.

### Correction to the saturation voltage

The peak plane still satisfies $n=\kappa p$. Combined with $p=N_A+n$, this gives $p=N_A/(1-\kappa)$ at arrival, and

$$V_s'=V_s-2V_T\ln(1-\kappa)\approx V_s+2\kappa V_T.$$

In the model the shift is 0.129 mV.

### Correction to the ideality factor

Let $s=n/p$ at the edge. Because $dp=dn$, a change in voltage gives $dn/d\ln(np)=np/(n+p)$. Differentiating $\ln U$ then yields

$$\frac1m=1-\frac{(1+\kappa)\,np}{(n+p)(n+\kappa p)}=\frac{\kappa+s^2}{(1+s)(\kappa+s)}.$$

For $\kappa\ll s\ll1$ this becomes

$$\frac1m\approx\frac{\kappa}{s}+s.$$

The first term is the low-injection result, and the second is the correction. The first falls with voltage while the second rises, so $m$ has a maximum. The full expression places it at $s=\sqrt\kappa$:

$$m_{\max}=\frac{(1+\sqrt\kappa)^2}{2\sqrt\kappa},\qquad V_m=V_T\ln\frac{N_A^2\sqrt\kappa}{n_i^2(1-\sqrt\kappa)^2}.$$

The full expression also shows where $m$ exceeds 2:

$$\frac12-\frac1m=\frac{(s-\kappa)(1-s)}{2(1+s)(\kappa+s)}.$$

Neutrality keeps $s<1$, so $m>2$ whenever $s>\kappa$, that is, above $V_s'$. As $s\to1$ in high injection, $m$ returns to 2.

## How large it is here

The model reaches its largest $m$ at $V_m=$ 0.640 V, where $n/N_A=$ 0.0526. At that voltage:

- the first-order formula raises the rate by 5.06 %, and the full neutrality result by 4.77 %;
- low injection predicts $m_0=$ 23.2, while neutrality gives $m_{\max}=$ 11.0, less than half as much.

The table compares the two treatments at four voltages.

| $V$ (V) | $U/U_0-1$, first order (%) | $U/U_0-1$, full (%) | $m_0$ | $m$ |
|---|---|---|---|---|
| 0.50 | −0.0205 | −0.0205 | 1.10 | 1.10 |
| 0.60 | 0.787 | 0.772 | 5.80 | 5.46 |
| 0.64 | 5.16 | 4.87 | 23.6 | 11.0 |
| 0.70 | 57.0 | 40.2 | 231 | 4.36 |

In the last row $y=$ 0.575, so the premise $y\ll1$ of the first-order formula no longer holds. The full column needs no such premise.

## Why a small correction matters

On the plateau the low-injection rate is almost constant, so its logarithmic slope $\kappa/s$ is small. The correction changes the rate by a small fraction but contributes its own slope, $s$. At the maximum of $m$ both slopes equal $\sqrt\kappa$. Making $\kappa$ smaller therefore shrinks the rate correction at $V_m$, which is of order $\sqrt\kappa$, but leaves the ideality factor there at about half its low-injection value.

The height of the maximum contains neither $N_A$ nor $n_i$. Rearranged, it reads

$$\sqrt\kappa+\frac{1}{\sqrt\kappa}=2\,(m_{\max}-1),$$

so, within this model, the largest ideality factor of the edge rate determines the capture-lifetime ratio $\kappa<1$.